# Why raising J can weaken magnetism in LSDA with Hubbard corrections: verification in Python

```python
# Result under test: Hubbard U and J added to a d shell (5 orbitals), FLL double counting.
# For uniform orbital occupation the spin energy is -I*M^2/4 with
#   spin formulation (on LSDA):       I_s = I_xc + (U - J)/5   -> J weakens the splitting
#   charge-only formulation (on LDA): I_c = (U + 4 J)/5        -> J strengthens it
# M: shell moment (number of up minus down electrons); I_xc: Stoner parameter of LSDA;
# U = F0 and J = (F2 + F4)/14 with Slater integrals Fk. Energies in eV.
# The Coulomb tensor and the size of I_xc come from an LSDA calculation of free Mn2+.
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, dft, ao2mo

EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(4)

# ---------- free Mn2+ ion, 3d5, LSDA ----------
BASIS, FUNCTIONAL = 'def2-tzvp', 'lda,vwn'
mol = gto.M(atom='Mn 0 0 0', basis=BASIS, charge=2, spin=5, verbose=0)
mf = dft.UKS(mol)
mf.xc = FUNCTIONAL
mf.conv_tol = 1e-11
mf.max_cycle = 150
mf.kernel()
assert mf.converged
n_up_total = mol.nelec[0]
c_d = mf.mo_coeff[0][:, n_up_total - 5:n_up_total]
# rotate the degenerate orbitals to the order xy, yz, z2, xz, x2-y2
left, _, right = np.linalg.svd(c_d[mol.search_ao_label('3d')])
c_d = c_d @ (left @ right).T
coulomb = EV * ao2mo.kernel(mol, c_d, compact=False).reshape(5, 5, 5, 5)

# radial functions on a logarithmic grid, along a general direction
s = np.linspace(np.log(1e-6), np.log(30.0), 4000)
r = np.exp(s)
direction = np.array([0.3, 0.5, 0.8])
direction /= np.linalg.norm(direction)
ao = mol.eval_gto('GTOval_sph', r[:, None] * direction)
rho_d = np.sum((ao @ c_d)**2, axis=1) / 5          # one-electron d density
dm = mf.make_rdm1()
rho = np.einsum('gi,ij,gj->g', ao, dm[0] + dm[1], ao, optimize=True)


def running_integral(f):
    return CubicSpline(s, f * r).antiderivative()(s)


def volume_integral(f):
    return running_integral(4 * np.pi * r**2 * f)[-1]


p_d = 4 * np.pi * r**2 * rho_d
assert abs(volume_integral(rho_d) - 1) < 1e-5


def slater(k):
    return EV * 2 * running_integral(p_d * r**(-k - 1.0) * running_integral(p_d * r**k))[-1]


F0, F2, F4 = slater(0), slater(2), slater(4)
J_ion = (F2 + F4) / 14
# averages of the analytic four-index integrals against the radial quadrature
direct = np.einsum('iijj->ij', coulomb)
exchange = np.einsum('ijji->ij', coulomb)
off = ~np.eye(5, dtype=bool)
assert abs(direct.mean() - F0) < 1e-3
assert abs((direct - exchange)[off].mean() - (F0 - J_ion)) < 1e-3

# ---------- exchange already contained in LSDA: frozen charge, spin density M*rho_d ----------


def lsda(M):
    """xc energy and xc potential difference (down minus up) averaged over rho_d, both in eV"""
    m = M * rho_d
    up, down = (rho + m) / 2, np.maximum((rho - m) / 2, 0)
    exc, vxc = dft.libxc.eval_xc(FUNCTIONAL, (up, down), spin=1)[:2]
    v = vxc[0]
    return EV * volume_integral(exc * rho), EV * volume_integral(rho_d * (v[:, 1] - v[:, 0]))


E_zero = lsda(0.0)[0]
I_ion = {M: -4 * (lsda(M)[0] - E_zero) / M**2 for M in (1.0, 3.0, 5.0)}
splitting_frozen = lsda(5.0)[1]
# energy change must be minus half the integral of this potential difference over M
x_gl, w_gl = np.polynomial.legendre.leggauss(10)
gain = -0.5 * sum(w * 2.5 * lsda(2.5 * (x + 1))[1] for x, w in zip(x_gl, w_gl))
assert abs(gain / (lsda(5.0)[0] - E_zero) - 1) < 1e-3
# the frozen spin density omits core polarization, hence the 5 percent tolerance
fock = mf.get_fock()
splitting_scf = EV * np.trace(c_d.T @ (fock[1] - fock[0]) @ c_d) / 5
assert abs(splitting_frozen / splitting_scf - 1) < 0.05
assert 0.3 < I_ion[5.0] / J_ion < 1.5

# ---------- Hubbard correction with the full tensor, U and J free ----------
delta = np.eye(5)
monopole = np.einsum('ij,kl->ijkl', delta, delta)
anisotropic = (coulomb - F0 * monopole) / J_ion


def correction(n, U, J, scheme):
    """E_int - E_dc for n = [n_up, n_down]"""
    V = U * monopole + J * anisotropic
    total = n[0] + n[1]
    e = 0.5 * np.einsum('ijkl,ij,kl', V, total, total)
    e -= 0.5 * sum(np.einsum('ijkl,il,jk', V, q, q) for q in n)
    N, Ns = np.trace(total), [np.trace(q) for q in n]
    e -= U * N * (N - 1) / 2
    if scheme == 'spin':
        return e + J / 2 * sum(q * (q - 1) for q in Ns)
    return e + J * N * (N - 2) / 4


def potential(n, U, J, scheme, I_xc):
    """orbital potentials of the correction, plus the LSDA exchange field in the spin formulation only"""
    V = U * monopole + J * anisotropic
    total = n[0] + n[1]
    N, M = np.trace(total), np.trace(n[0] - n[1])
    hartree = np.einsum('ijkl,kl->ij', V, total)
    out = []
    for sign, q in zip((1, -1), n):
        v = hartree - np.einsum('ijkl,jk->il', V, q) - U * (N - 0.5) * delta
        if scheme == 'spin':
            v = v + (J * (np.trace(q) - 0.5) - sign * I_xc * M / 2) * delta
        else:
            v = v + J * (N - 1) / 2 * delta
        out.append((v + v.T) / 2)
    return np.array(out)


def random_occupation():
    q = np.linalg.qr(rng.normal(size=(5, 5)))[0]
    return q @ np.diag(rng.uniform(0, 1, 5)) @ q.T


for _ in range(4):
    n = np.array([random_occupation(), random_occupation()])
    M = np.trace(n[0] - n[1])
    U, J = rng.uniform(1, 6), rng.uniform(0.2, 1.2)
    gap = correction(n, U, J, 'charge') - correction(n, U, J, 'spin')
    assert abs(gap + J * M**2 / 4) < 1e-9
    purity = sum(np.trace(q - q @ q) for q in n)
    assert abs(correction(n, U, 0, 'spin') - U / 2 * purity) < 1e-9
    step = rng.normal(size=(2, 5, 5))
    step = step + step.transpose(0, 2, 1)
    for scheme in ('spin', 'charge'):
        h = 1e-4
        slope = (correction(n + h * step, U, J, scheme)
                 - correction(n - h * step, U, J, scheme)) / (2 * h)
        assert abs(slope - np.sum(potential(n, U, J, scheme, 0.0) * step)) < 1e-6
    # uniform occupation: dependence of the correction on M
    N, M = 4.6, rng.uniform(1, 4)
    uniform = np.array([(N + M) / 10 * delta, (N - M) / 10 * delta])
    flat = np.array([N / 10 * delta, N / 10 * delta])
    for scheme, strength in (('spin', (U - J) / 5), ('charge', (U + 4 * J) / 5)):
        change = correction(uniform, U, J, scheme) - correction(flat, U, J, scheme)
        assert abs(change + strength * M**2 / 4) < 2e-3

# ---------- integer occupations: no universal sign of the J effect ----------


def determinant(up, down):
    n = np.zeros((2, 5, 5))
    n[0, up, up] = 1
    n[1, down, down] = 1
    return n


pairs = {'d2': (determinant([0, 1], []), determinant([0], [0])),
         'd6': (determinant([0, 1, 2, 3, 4], [0]), determinant([0, 1, 3], [0, 1, 3]))}
B = F2 / 49 - 5 * F4 / 441
C = 35 * F4 / 441
racah = {'d2': (-5.5 * B - 1.6 * C) / J_ion, 'd6': (9 * B - 2.4 * C) / J_ion}
J_slope = {}
for name, (high, low) in pairs.items():
    for scheme in ('spin', 'charge'):
        J_slope[name, scheme] = correction(high, 0, 1, scheme) - correction(low, 0, 1, scheme)
    assert abs(J_slope[name, 'spin'] - racah[name]) < 2e-3
    assert abs(correction(high, 1, 0, 'spin')) + abs(correction(low, 1, 0, 'spin')) < 1e-9
assert J_slope['d2', 'spin'] < -1 and abs(J_slope['d6', 'spin']) < 0.15

# ---------- half-filled fivefold band, semi-elliptic density of states ----------
D, I_XC, U_BAND, N_BAND = 2.8, 0.9, 1.0, 5.0


def filling(x):
    x = np.clip(x, -1, 1)
    return 0.5 + (x * np.sqrt(1 - x * x) + np.arcsin(x)) / np.pi


def self_consistent(U, J, scheme):
    """moment, exchange splitting and orbital spread from matrix potentials"""
    tilt = np.diag([0.03, -0.02, 0.01, -0.03, 0.01])
    n = np.array([0.92 * delta + tilt, 0.08 * delta - tilt])
    for _ in range(4000):
        v = potential(n, U, J, scheme, I_XC)
        e, c = np.linalg.eigh(v)
        mu = brentq(lambda m: filling((m - e) / D).sum() - N_BAND,
                    e.min() - D, e.max() + D, xtol=1e-13)
        new = np.einsum('sik,sk,sjk->sij', c, filling((mu - e) / D), c)
        change = np.abs(new - n).max()
        n = new
        if change < 1e-10:
            break
    assert change < 1e-10
    spread = max(np.ptp(np.linalg.eigvalsh(q)) for q in n)
    return np.trace(n[0] - n[1]), np.trace(v[1] - v[0]) / 5, spread


def moment_from_energy(stoner):
    """minimize band energy - I M^2/4; x is the Fermi level shift over D"""
    def moment(x):
        return 5 * (filling(x) - filling(-x))

    def energy(x):
        return -20 * D / (3 * np.pi) * (1 - x * x)**1.5 - stoner * moment(x)**2 / 4
    best = minimize_scalar(energy, bounds=(0, 1), method='bounded', options={'xatol': 1e-10})
    return moment(best.x)


J_values = [0.0, 0.2, 0.4, 0.6, 0.8, 0.9, 1.0]
rows = []
for J in J_values:
    row = [J]
    for scheme, stoner in (('spin', I_XC + (U_BAND - J) / 5), ('charge', (U_BAND + 4 * J) / 5)):
        M, split, spread = self_consistent(U_BAND, J, scheme)
        assert abs(M - moment_from_energy(stoner)) < 1e-3
        assert abs(split - stoner * M) < 1e-3 and spread < 1e-3
        row += [stoner, abs(M), abs(split)]
    rows.append(row)
table = np.array(rows)
M_lsda, split_lsda, _ = self_consistent(0.0, 0.0, 'spin')
assert M_lsda > 0.5
assert np.all(np.diff(table[:, 2]) < -1e-3)
assert np.all(np.diff(table[:, 5]) > -1e-5) and table[-1, 5] > table[0, 5] + 1
assert abs(table[5, 2] - table[5, 5]) < 1e-3       # J = I_xc: both formulations agree
assert abs(table[-1, 2] - M_lsda) < 1e-3           # J = U: plain LSDA moment

print(f'Free Mn2+ (3d5), functional {FUNCTIONAL}, basis {BASIS}')
print(f'Slater integral F0 = {F0:.3f} eV')
print(f'Slater integral F2 = {F2:.3f} eV')
print(f'Slater integral F4 = {F4:.3f} eV')
print(f'ratio F4/F2 = {F4 / F2:.4f}')
print(f'bare J = (F2+F4)/14 = {J_ion:.4f} eV')
print(f'Racah B = {B:.4f} eV, C = {C:.4f} eV')
for M, value in I_ion.items():
    print(f'LSDA Stoner parameter I_xc at M = {M:.0f}: {value:.4f} eV')
print(f'ratio I_xc(M=5)/J = {I_ion[5.0] / J_ion:.3f}')
print(f'LSDA potential, down minus up, up-spin d average, frozen spin density: {splitting_frozen:.3f} eV')
print(f'LSDA potential, down minus up, up-spin d average, self-consistent ion: {splitting_scf:.3f} eV')
print('J coefficient of E(high spin)-E(low spin), Hubbard correction only:')
for name in ('d2', 'd6'):
    print(f'  {name}: spin formulation {J_slope[name, "spin"]:+.3f}, '
          f'charge-only {J_slope[name, "charge"]:+.3f} (eV per eV of J)')
print(f'Band model: half-width {D} eV, I_xc {I_XC} eV, U {U_BAND} eV, {N_BAND:.0f} electrons')
print(f'critical I for a moment = {np.pi * D / 10:.4f} eV')
print(f'I for full polarization = {2 * D / 5:.4f} eV')
print(f'LSDA alone: M = {M_lsda:.3f} mu_B (spin), splitting = {split_lsda:.3f} eV')
print('J, I, splitting in eV; M in mu_B; s = spin formulation, c = charge-only')
print('   J     I_s    M_s   split_s    I_c    M_c   split_c')
for q in table:
    print(f'{q[0]:5.2f}  {q[1]:5.3f}  {q[2]:5.3f}  {q[3]:6.3f}   '
          f'{q[4]:5.3f}  {q[5]:5.3f}  {q[6]:6.3f}')
print('OK')
```

Printed output:

```
Free Mn2+ (3d5), functional lda,vwn, basis def2-tzvp
Slater integral F0 = 22.456 eV
Slater integral F2 = 10.348 eV
Slater integral F4 = 6.431 eV
ratio F4/F2 = 0.6214
bare J = (F2+F4)/14 = 1.1985 eV
Racah B = 0.1383 eV, C = 0.5104 eV
LSDA Stoner parameter I_xc at M = 1: 0.9088 eV
LSDA Stoner parameter I_xc at M = 3: 0.9124 eV
LSDA Stoner parameter I_xc at M = 5: 0.9188 eV
ratio I_xc(M=5)/J = 0.767
LSDA potential, down minus up, up-spin d average, frozen spin density: 4.642 eV
LSDA potential, down minus up, up-spin d average, self-consistent ion: 4.653 eV
J coefficient of E(high spin)-E(low spin), Hubbard correction only:
  d2: spin formulation -1.316, charge-only -2.316 (eV per eV of J)
  d6: spin formulation +0.016, charge-only -3.984 (eV per eV of J)
Band model: half-width 2.8 eV, I_xc 0.9 eV, U 1.0 eV, 5 electrons
critical I for a moment = 0.8796 eV
I for full polarization = 1.1200 eV
LSDA alone: M = 2.268 mu_B (spin), splitting = 2.042 eV
J, I, splitting in eV; M in mu_B; s = spin formulation, c = charge-only
   J     I_s    M_s   split_s    I_c    M_c   split_c
 0.00  1.100  4.981   5.479   0.200  0.000   0.000
 0.20  1.060  4.871   5.163   0.360  0.000   0.000
 0.40  1.020  4.647   4.740   0.520  0.000   0.000
 0.60  0.980  4.258   4.173   0.680  0.000   0.000
 0.80  0.940  3.586   3.371   0.840  0.000   0.000
 0.90  0.920  3.059   2.815   0.920  3.059   2.815
 1.00  0.900  2.268   2.042   1.000  4.479   4.479
OK
```
